# First-moment theorem for the surface potential

The charge per area in a semiconductor fixes the field at its surface. The first moment of the same charge, taken about the surface, fixes the surface potential. This tutorial derives the second statement from Poisson's equation and applies it to a p-type silicon body with a highly doped layer on a lightly doped background.

## 1. Premises and sign conventions

The silicon body of an MOS capacitor fills the half-space $x>0$. The interface with the gate oxide is at $x=0$, and $x$ increases into the silicon. The derivation uses these premises:

1. All quantities depend on $x$ alone.
2. The permittivity $\varepsilon=\varepsilon_r\varepsilon_0$ is the same throughout the silicon.
3. The charge density $\rho(x)$ is bounded, and there is a depth $L$ beyond which $\rho=0$.
4. The electrostatic potential $\psi(x)$ is constant in the deep bulk, and this constant is chosen as zero.

The field component along $+x$ is

$$E(x)=-\frac{d\psi}{dx},\qquad \frac{dE}{dx}=\frac{\rho(x)}{\varepsilon}. \tag{1}$$

The surface potential is $\psi_s=\psi(0)$. The semiconductor charge per area is

$$Q_s=\int_0^L\rho(x)\,dx. \tag{2}$$

Charge in the oxide and on the interface itself is not part of $Q_s$. The field at $x=0$ means the field on the silicon side.

Premises 3 and 4 supply both boundary conditions. For $x\ge L$ equation (1) gives $dE/dx=0$, so $E$ is constant there and $\psi$ is linear in $x$. A linear function that is zero in the deep bulk is zero over the whole range $x\ge L$. Therefore

$$E(L)=0,\qquad \psi(L)=0. \tag{3}$$

No carrier statistics have entered. The theorem therefore holds for acceptor ions, holes and electrons in any mixture that meets the four premises.

## 2. First integration: charge and field

Integrate the second equation of (1) from a depth $x$ to $L$:

$$E(L)-E(x)=\frac{1}{\varepsilon}\int_x^L\rho(u)\,du.$$

With $E(L)=0$ this becomes

$$E(x)=-\frac{1}{\varepsilon}\int_x^L\rho(u)\,du. \tag{4}$$

The field at depth $x$ is set by the charge deeper than $x$. At the surface the integral covers all the charge, so

$$E(0)=-\frac{Q_s}{\varepsilon}. \tag{5}$$

A negative $Q_s$ gives a field that points into the silicon, in the direction of $+x$.

## 3. Second integration: the first moment

Integrate $E=-d\psi/dx$ from the surface to $L$ and use $\psi(L)=0$:

$$\psi_s=\psi(0)-\psi(L)=\int_0^L E(x)\,dx. \tag{6}$$

The surface potential is the area under the field curve. Integration by parts, with $1=dx/dx$ as the second factor, gives

$$\int_0^L E\,dx=\Big[x\,E(x)\Big]_0^L-\int_0^L x\,\frac{dE}{dx}\,dx. \tag{7}$$

The boundary term is zero at both ends. At $x=L$ the field is zero by (3). At $x=0$ the factor $x$ is zero, and the field is finite by (5). Insert $dE/dx=\rho/\varepsilon$ in the remaining integral:

$$\boxed{\;\psi_s=-\frac{1}{\varepsilon}\int_0^L x\,\rho(x)\,dx\;} \tag{8}$$

This is the first-moment theorem.

### The same step by exchange of integrals

Substitution of (4) into (6) gives a double integral over the triangle $0<x<u<L$. Since $\rho$ is bounded and the triangle is finite, the order of integration may be exchanged:

$$\psi_s=-\frac1\varepsilon\int_0^L dx\int_x^L du\,\rho(u)
=-\frac1\varepsilon\int_0^L du\,\rho(u)\int_0^u dx
=-\frac1\varepsilon\int_0^L u\,\rho(u)\,du.$$

This form shows where the weight $x$ comes from. The charge $\rho(u)\,du$ contributes a constant field $-\rho(u)\,du/\varepsilon$ between the surface and its own depth $u$, and none beyond. Its contribution to the potential is this field times the length $u$.

### Potential at any depth

The same exchange with the lower limit $x$ in place of 0 gives

$$\psi(x)=-\frac{1}{\varepsilon}\int_x^L (u-x)\,\rho(u)\,du. \tag{9}$$

To check it, differentiate with respect to $x$. The contribution of the moving limit is zero because the factor $u-x$ is zero at $u=x$, so

$$\frac{d\psi}{dx}=\frac1\varepsilon\int_x^L\rho(u)\,du=-E(x).$$

A second differentiation gives $d^2\psi/dx^2=-\rho(x)/\varepsilon$ wherever $\rho$ is continuous, which is Poisson's equation.

### A ramp as a test

Let $\rho=-\rho_0(1-x/L)$ for $0<x<L$, with $\rho_0>0$. Equation (4) gives

$$E(x)=\frac{\rho_0}{\varepsilon}\int_x^L\left(1-\frac uL\right)du=\frac{\rho_0(L-x)^2}{2\varepsilon L}.$$

The area under this curve is $\rho_0L^2/(6\varepsilon)$. The moment formula gives

$$\psi_s=\frac{\rho_0}{\varepsilon}\int_0^L\left(x-\frac{x^2}{L}\right)dx
=\frac{\rho_0}{\varepsilon}\left(\frac{L^2}{2}-\frac{L^2}{3}\right)=\frac{\rho_0L^2}{6\varepsilon}.$$

The two results agree.

### Charge with an infinite tail

Premise 3 can be relaxed. Suppose that $\rho$ extends to infinity, that $\int_0^\infty x|\rho|\,dx$ is finite, and that $E$ and $\psi$ tend to zero in the bulk. Then (4) holds with $L$ replaced by infinity, and

$$x\,|E(x)|\le\frac{x}{\varepsilon}\int_x^\infty|\rho(u)|\,du\le\frac1\varepsilon\int_x^\infty u\,|\rho(u)|\,du.$$

The second inequality holds because $u\ge x$ in the integral. The right side is the tail of a convergent integral, so it tends to zero as $x\to\infty$. The boundary term in (7) vanishes again, and (8) holds with an infinite upper limit.

An example is $\rho=-\rho_0e^{-x/\lambda}$. The moment formula gives $\psi_s=\rho_0\lambda^2/\varepsilon$. The function $\psi(x)=(\rho_0\lambda^2/\varepsilon)e^{-x/\lambda}$ satisfies Poisson's equation, tends to zero in the bulk and has this value at $x=0$.

## 4. The centroid form

If $Q_s\ne0$, define the charge centroid

$$x_c=\frac{\int_0^L x\,\rho\,dx}{\int_0^L\rho\,dx}. \tag{10}$$

The moment is then $Q_sx_c$, and (8) becomes

$$\psi_s=-\frac{Q_s\,x_c}{\varepsilon}. \tag{11}$$

For a negative semiconductor charge, $-Q_s=|Q_s|$, so

$$\psi_s=\frac{|Q_s|\,x_c}{\varepsilon}\qquad(Q_s<0). \tag{12}$$

The result has the form of a parallel-plate voltage. A sheet with charge $Q_s$ at depth $x_c$ has the same total charge and the same first moment as the real distribution. If $x_c>0$, the sheet lies in the silicon, and by (5) and (8) it produces the same surface field and the same surface potential.

If $\rho$ has the same sign at all depths, $x_c$ is a weighted mean of depths with nonnegative weights, so it lies between 0 and $L$. With both signs present this argument fails. If $Q_s=0$, the centroid is undefined, but (8) still applies. Two sheets, $-\sigma$ at $x_1$ and $+\sigma$ at $x_2>x_1$, give

$$\psi_s=-\frac{\sigma\,(x_2-x_1)}{\varepsilon}.$$

This pair has no net charge and leaves the surface field at zero, yet it shifts the surface potential.

## 5. Acceptors and electrons as separate terms

Equation (8) is linear in $\rho$, so each part of the charge contributes its own moment. Let ionized acceptors have density $N(x)$ down to a depletion edge $W$, and let electrons near the interface have density $n(x)$. With $q$ the elementary charge,

$$\rho=-q\,[N(x)+n(x)],\qquad 0<x<W.$$

Define the electron density per area and the mean electron depth by

$$n_s=\int_0^W n\,dx,\qquad x_n=\frac{1}{n_s}\int_0^W x\,n\,dx.$$

Then

$$\psi_s=\psi_A+\psi_n,\qquad
\psi_A=\frac q\varepsilon\int_0^W x\,N(x)\,dx,\qquad
\psi_n=\frac{q\,n_s\,x_n}{\varepsilon}. \tag{13}$$

In the limit $x_n\to0$ at fixed $n_s$, the electron term vanishes. Such a sheet adds to $|Q_s|$ and to the surface field. It adds nothing to the surface potential at fixed $W$. In the centroid form, $|Q_s|$ rises and $x_c$ falls by the same factor.

## 6. A high-low step profile

### Charge model

The acceptor density is

$$N(x)=\begin{cases}N_1,&0<x<d,\\ N_2,&x>d.\end{cases}$$

The depletion approximation is used with three further premises:

- The acceptors are fully ionized.
- Holes are absent for $x<W$, and the silicon is neutral for $x>W$.
- The depletion edge lies at or below the step, $W\ge d$.

### Charge and moment

The acceptor charge per area is

$$Q_A=-q\left[\int_0^dN_1\,dx+\int_d^WN_2\,dx\right]
=-q\,[N_1d+N_2(W-d)]. \tag{14}$$

The moment integral splits at the same depth:

$$\int_0^WxN\,dx=N_1\int_0^dx\,dx+N_2\int_d^Wx\,dx
=\frac{N_1d^2}{2}+\frac{N_2(W^2-d^2)}{2}.$$

Collect the terms in $d^2$ and multiply by $q/\varepsilon$:

$$\boxed{\;\psi_A=\frac{q}{2\varepsilon}\left[N_2W^2+(N_1-N_2)d^2\right]\;} \tag{15}$$

Without electrons, $\psi_s=\psi_A$. The first term belongs to a uniform background $N_2$ from the surface to $W$. The second belongs to the excess density $N_1-N_2$ from the surface to $d$.

### Check by direct solution

Poisson's equation can also be solved region by region. In the background, $d<x<W$, the solution with zero potential and zero field at $W$ is

$$\psi(x)=\frac{qN_2(W-x)^2}{2\varepsilon}. \tag{16}$$

At the step it has the values

$$\psi(d)=\frac{qN_2(W-d)^2}{2\varepsilon},\qquad E(d)=\frac{qN_2(W-d)}{\varepsilon}.$$

Potential and field are continuous at $d$, since the permittivity is uniform and there is no sheet charge at the step. In the layer, $0<x<d$, the solution is therefore

$$\psi(x)=\psi(d)+E(d)(d-x)+\frac{qN_1(d-x)^2}{2\varepsilon}.$$

At $x=0$ this gives

$$\psi_A=\frac{q}{2\varepsilon}\left[N_2(W-d)^2+2N_2d(W-d)+N_1d^2\right].$$

The first two terms combine as

$$(W-d)^2+2d(W-d)=(W-d)(W+d)=W^2-d^2,$$

which reproduces (15). The moment theorem reaches the result without the matching at $d$.

### Limits and inversion of the formula

For $N_1=N_2=N$ equation (15) reduces to the uniform-doping result $qNW^2/(2\varepsilon)$. For $W=d$ it reduces to $qN_1d^2/(2\varepsilon)$, in which $N_2$ no longer appears.

If $\psi_A$ is known, (15) can be solved for the positive depth

$$W=\sqrt{\frac{1}{N_2}\left[\frac{2\varepsilon\psi_A}{q}-(N_1-N_2)d^2\right]}. \tag{17}$$

The premise $W\ge d$ requires

$$\psi_A\ge\frac{qN_1d^2}{2\varepsilon}. \tag{18}$$

### What the moment says about an implant

The excess dose per area is $D=(N_1-N_2)d$, and its mean depth is $d/2$. The second term of (15) is therefore

$$\frac{q}{\varepsilon}\,D\,\frac d2.$$

Any other excess profile with the same dose and mean depth, contained within the same $W$, gives the same $\psi_A$ and the same $Q_A$. The shape of the implant enters these two quantities through its dose and its mean depth.

### Depletion capacitance

Let the edge move from $W$ to $W+dW$ with no electrons present. The added acceptor charge has magnitude $qN_2\,dW$ for $W>d$. It sits at depth $W$, so it changes the potential by $qN_2W\,dW/\varepsilon$. The differential capacitance per area is

$$C_d=\frac{d|Q_A|}{d\psi_A}=\frac{qN_2\,dW}{qN_2W\,dW/\varepsilon}=\frac{\varepsilon}{W}. \tag{19}$$

The ratio of the total quantities is $|Q_A|/\psi_A=\varepsilon/x_A$, where $x_A$ is the centroid of the acceptor charge. The edge depth $W$ thus governs the response to a small change, and the centroid governs the total potential.

## 7. Numerical illustration: a high-low silicon body

The layer has $N_1=$ 10¹⁷ cm$^{-3}$ and thickness $d=$ 100 nm. The background has $N_2=$ 10¹⁵ cm$^{-3}$. The depletion edge is prescribed at $W=$ 250 nm, which satisfies $W\ge d$. The relative permittivity of silicon is 11.7 (compiled value, Ioffe Institute, 300 K).

An electron layer is included with an assumed density $n_s=$ 10¹² cm$^{-2}$ and an assumed mean depth $x_n=$ 1.5 nm. The results below are those of this charge model.

Each part of the charge has a number per area, a mean depth and a contribution to $\psi_s$ equal to $q/\varepsilon$ times their product. The background acceptors between $d$ and $W$ have the mean depth $(d+W)/2$.

| Charge | Number per area (cm$^{-2}$) | Mean depth (nm) | Contribution to $\psi_s$ (mV) |
|---|---:|---:|---:|
| Acceptors in the layer | 1.00 × 10¹² | 50.0 | 773.3 |
| Acceptors in the background | 1.50 × 10¹⁰ | 175 | 40.6 |
| Electrons | 10¹² | 1.5 | 23.2 |

The two acceptor rows add up to $\psi_A=$ 0.814 V, the value given by (15). Their combined centroid is $x_A=$ 51.8 nm.

The assumption that holes are absent can be compared with equilibrium. For nondegenerate holes at 300 K, with density $N_2$ in the neutral bulk, the Boltzmann relation is $p=N_2e^{-q\psi/(k_BT)}$. Equation (16) gives $\psi(d)=$ 17.4 mV, hence $p(d)/N_2=$ 0.510. The sharp edge in the background is thus a premise of the charge model and not an equilibrium hole distribution. In the layer $\psi\ge\psi(d)$, because the field is positive there. The same relation then gives a hole density of at most 0.510 percent of $N_1$.

With the electrons included, the total charge and the surface potential are

- $Q_s=$ −3.23 × 10⁻⁷ C/cm$^2$,
- $\psi_s=\psi_A+\psi_n=$ 0.837 V.

The centroid of the total charge is $x_c=\varepsilon\psi_s/|Q_s|=$ 26.9 nm, nearer the surface than $x_A$.

The electrons carry 49.6 percent of the charge but supply 2.77 percent of the surface potential. The background acceptors carry 0.744 percent of the charge and supply 4.85 percent of the potential. The difference comes from the mean depth by which each charge is weighted.